# Tunnelling Time in a Triangular Oxide Barrier and the Lattice Response: test program

```python
"""
Result under test: the Buttiker-Landauer time of a triangular barrier is
    tau = sqrt(2 m phi) / (e F),
and a lattice mode of angular frequency w, if its coupling to the electron is
constant across the barrier, follows the tunnelling electron to
the fraction f = 1 - (1 - exp(-y))/y, with y = 2 w tau.
phi: barrier height, F: oxide field, m: tunnelling mass, B: WKB exponent,
g: electron-mode coupling energy. The fraction f multiplies the full lattice
relaxation energy g^2/(hbar w). Working units: eV, nm, fs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import airy

hbar = const.hbar / const.e * 1e15                 # eV fs
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
phi, field, mass_ratio = 3.1, 0.8, 0.42            # eV, V/nm, free masses
temperature = 300.0                                # K
kT = const.k * temperature / const.e               # eV
kinetic = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18
modes = {"stiff oxide mode": 0.150, "middle oxide mode": 0.060,
         "soft high-k mode": 0.020}                # eV, rough values
eps_optical, eps_static, gap = 2.1, 3.9, 9.0       # rough values
breakdown, film = 1.0, 6.0                         # V/nm, nm, rough values

kappa0 = np.sqrt(phi / kinetic)
tau = hbar * kappa0 / field
exit_point = phi / field
exponent = 4 * phi**1.5 / (3 * np.sqrt(kinetic) * field)


def bracket(y):
    return y - 1 + np.exp(-y)


def follow(energy, time=tau):
    y = 2 * energy * time / hbar
    return bracket(y) / y


# Time and exponent from their defining integrals.
tau_integral = quad(lambda x: hbar / (2 * np.sqrt(
    kinetic * (phi - field * x))), 0, exit_point)[0]
B_integral = 2 * quad(lambda x: np.sqrt(
    max(phi - field * x, 0) / kinetic), 0, exit_point)[0]
assert abs(tau_integral / tau - 1) < 1e-6
assert abs(B_integral / exponent - 1) < 1e-6

# Exact transmission of step plus endless ramp, from Airy functions.
emitter_energy = phi      # makes the interface prefactor stationary


def airy_transmission(height):
    length = (kinetic / field)**(1 / 3)
    k = np.sqrt(emitter_energy / kinetic)
    ai, aip, bi, bip = airy(height / field / length)
    psi = bi + 1j * ai
    slope = -(bip + 1j * aip) / length
    incident = (psi + slope / (1j * k)) / 2
    return 1 / (np.pi * length * k * abs(incident)**2)


step = 0.01
tau_airy = -hbar / 2 * (np.log(airy_transmission(phi + step))
                        - np.log(airy_transmission(phi - step))) / (2 * step)
assert abs(tau_airy / tau - 1) < 0.01
# At equal k and kappa the WKB interface prefactor is two.
assert abs(airy_transmission(phi) / (2 * np.exp(-exponent)) - 1) < 0.03

# Scattering on a grid, optionally with an oscillator of several levels.
dx = 0.005
hop = kinetic / dx**2


def scatter(V, energy, source=None, quantum=0.0, coupling=None, levels=1):
    """Return the wave and the outgoing flux at the right-hand end."""
    n, N = len(V), levels
    ladder = np.arange(N)
    left = np.arccos(1 - (energy - V[0] - ladder * quantum) / (2 * hop))
    right = np.arccos(1 - (energy - V[-1] - ladder * quantum) / (2 * hop))
    diagonal = (energy - 2 * hop - V[:, None]
                - ladder[None, :] * quantum).astype(complex)
    diagonal[0] += hop * np.exp(1j * left)
    diagonal[-1] += hop * np.exp(1j * right)
    band = np.zeros((2 * N + 1, n * N), dtype=complex)
    band[N] = diagonal.ravel()
    band[0, N:] = hop
    band[2 * N, :-N] = hop
    if coupling is not None:
        up = np.sqrt(ladder + 1.0)
        up[-1] = 0
        band[N - 1] = -(coupling[:, None] * np.sqrt(ladder)).ravel()
        band[N + 1] = -(coupling[:, None] * up).ravel()
    rhs = np.zeros((n, N), dtype=complex)
    if source is None:
        rhs[0, 0] = 2j * hop * np.sin(left[0])
    else:
        rhs[:, 0] = source
    psi = solve_banded((N, N), band, rhs.ravel()).reshape(n, N)
    return psi, np.sum(abs(psi[-1])**2 * np.sin(right))


def sideband_log_ratio(V, modulation, quantum):
    psi = scatter(V, emitter_energy)[0][:, 0]
    flux = [scatter(V, emitter_energy + sign * quantum,
                    source=modulation * psi)[1] for sign in (1, -1)]
    return np.log(flux[0] / flux[1])


# Definition of the time: sidebands of a modulated rectangular barrier.
drive = 0.1
width = 10.0
x_box = np.arange(-0.5, width + 0.5, dx) + dx / 2
inside = ((x_box > 0) & (x_box < width)).astype(float)
tau_box = hbar * width / (2 * kinetic * kappa0)
tau_box_sideband = sideband_log_ratio(
    (emitter_energy + phi) * inside, inside, drive) * hbar / (2 * drive)
# Interface factors add about hbar/energy, a few percent of this time.
assert abs(tau_box_sideband / tau_box - 1) < 0.06

# Triangular barrier, modulated only in a thin layer at its entrance.
ramp_end = (emitter_energy + phi) / field
x = np.arange(-0.5, ramp_end + 0.5, dx) + dx / 2
V_ramp = np.where(x > 0, np.maximum(
    emitter_energy + phi - field * x, 0), 0.0)
entrance = ((x > 0) & (x < 0.1)).astype(float)
tau_sideband = sideband_log_ratio(V_ramp, entrance, drive) * hbar / (4 * drive)
assert abs(tau_sideband / tau - 1) < 0.04

# Full electron-oscillator scattering against the lattice formula.
# The coupling fades smoothly after the exit, where no reflection results.
fade_start, fade_end = exit_point + 1.0, ramp_end - 0.2
fade = np.cos(np.pi / 2 * np.clip(
    (x - fade_start) / (fade_end - fade_start), 0, 1))**2
uniform_profile = np.where(x > 0, fade, 0.0)
bare_flux = scatter(V_ramp, emitter_energy)[1]
relative_g = 0.3
scattering_check = {}
for name, energy in modes.items():
    flux = scatter(V_ramp, emitter_energy, quantum=energy, levels=7,
                   coupling=relative_g * energy * uniform_profile)[1]
    predicted = relative_g**2 * bracket(2 * energy * tau / hbar)
    scattering_check[name] = np.log(flux / bare_flux) / predicted
    # Curvature of the exponent and the grid setup give about one percent.
    assert abs(scattering_check[name] - 1) < 0.06, (name, scattering_check)

# Oscillator diagonalization, cold and warm.
size = 60
number = np.arange(size)
shift = np.diag(np.sqrt(number[1:]), 1)
values, vectors = np.linalg.eigh(
    np.diag(number.astype(float)) + relative_g * (shift + shift.T))
warm_factor = {}
for name, energy in modes.items():
    y = 2 * energy * tau / hbar
    diagonal = (vectors**2) @ np.exp(-y * values)
    assert abs(np.log(diagonal[0]) / (relative_g**2 * bracket(y)) - 1) < 1e-6
    weight = np.exp(-number * energy / kT) * (1 - np.exp(-energy / kT))
    average = np.sum(weight * np.exp(number * y) * diagonal)
    occupation = 1 / np.expm1(energy / kT)
    warm = bracket(y) + occupation * (2 * np.cosh(y) - 2)
    assert abs(np.log(average) / (relative_g**2 * warm) - 1) < 1e-5
    warm_factor[name] = warm / bracket(y)

# Coupling proportional to depth, followed along the imaginary-time path.
t = np.linspace(-tau, tau, 1201)
w_t = np.full(t.size, t[1] - t[0])
w_t[[0, -1]] /= 2


def path_fraction(energy, profile):
    omega = energy / hbar
    memory = np.exp(-omega * abs(t[:, None] - t[None, :]))
    weighted = w_t * profile
    static = np.sum(w_t * profile**2)
    return omega / 2 * (weighted @ memory @ weighted) / static, static


depth = 1 - (t / tau)**2
depth_fraction = {}
for name, energy in modes.items():
    flat = path_fraction(energy, np.ones_like(t))[0]
    assert abs(flat / follow(energy) - 1) < 1e-4
    depth_fraction[name] = path_fraction(energy, depth)[0]
energy = modes["middle oxide mode"]
fraction, static = path_fraction(energy, depth)
flux = scatter(V_ramp, emitter_energy, quantum=energy, levels=7,
               coupling=relative_g * energy * uniform_profile
               * x / exit_point)[1]
depth_check = np.log(flux / bare_flux) / (
    relative_g**2 * energy / hbar * fraction * static)
# The path itself reacts to a sloping coupling: relative order 2/B or more.
assert abs(depth_check - 1) < 0.15, depth_check

# Slow and fast limits of the following fraction.
assert abs(follow(1e-4) / (1e-4 * tau / hbar) - 1) < 1e-3
assert follow(gap) > 0.98


# Image force of a metal-like emitter.
# The angle substitution removes both turning-point roots.
def image_barrier(height, permittivity):
    q = coulomb / (4 * permittivity)
    root = np.sqrt(height**2 - 4 * field * q)
    middle, half = height / (2 * field), root / (2 * field)

    def position(angle):
        return middle - half * np.cos(angle)
    time = hbar / (2 * np.sqrt(kinetic)) * quad(
        lambda a: np.sqrt(position(a) / field), 0, np.pi)[0]
    B = 2 / np.sqrt(kinetic) * quad(
        lambda a: np.sqrt(field / position(a)) * (half * np.sin(a))**2,
        0, np.pi)[0]
    return time, B


image = {}
for label, eps in (("optical", eps_optical), ("static", eps_static)):
    image[label] = image_barrier(phi, eps)
    slope = (image_barrier(phi + step, eps)[1]
             - image_barrier(phi - step, eps)[1]) / (2 * step)
    assert abs(hbar / 2 * slope / image[label][0] - 1) < 1e-3


# Two-band dispersion with the same band-edge mass.
def two_band_exponent(height):
    return 2 / field * quad(lambda U: np.sqrt(
        U * (1 - U / gap) / kinetic), 0, height)[0]


tau_two_band = hbar * kappa0 * np.sqrt(1 - phi / gap) / field
slope = (two_band_exponent(phi + step)
         - two_band_exponent(phi - step)) / (2 * step)
assert abs(hbar / 2 * slope / tau_two_band - 1) < 1e-3

# Emitter temperature: supply integral with the full energy dependence,
# for a metal-like emitter filled far below its Fermi level.


def barrier_factor(e):
    return np.exp(exponent * (1 - (1 - e / phi)**1.5))


cold = quad(lambda e: -e * barrier_factor(e), -2.5, 0)[0]
hot = quad(lambda e: kT * np.logaddexp(0, -e / kT) * barrier_factor(e),
           -2.5, 1.5, points=[0], limit=200)[0]
thermal_ratio = hot / cold
argument = np.pi * 2 * tau / hbar * kT
thermal_formula = argument / np.sin(argument)
assert abs(thermal_ratio / thermal_formula - 1) < 0.05

stiff = modes["stiff oxide mode"]
assert 0.1 < follow(stiff, tau_two_band) < 0.9


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Barrier height", phi, "eV", 1)
show("Oxide field", field * 10, "MV/cm", 1)
show("Tunnelling mass", mass_ratio, "free-electron masses", 2)
show("Decay constant at entrance", kappa0, "1/nm")
show("Tunnelling distance", exit_point, "nm")
show("WKB exponent B", exponent, "", 2)
show("Traversal time tau", tau, "fs")
show("tau from Airy transmission", tau_airy, "fs")
show("tau from entrance sidebands", tau_sideband, "fs")
show("Rectangular test, time by formula", tau_box, "fs")
show("Rectangular test, time by sidebands", tau_box_sideband, "fs")
for name, energy in modes.items():
    print(f"{name}: energy {energy * 1000:.0f} meV, "
          f"period {2 * np.pi * hbar / energy:.1f} fs, "
          f"w tau {energy * tau / hbar:.3f}")
    print(f"  fraction followed: {follow(energy):.3f}; "
          f"coupling growing with depth: {depth_fraction[name]:.3f}")
    print(f"  scattering/formula: {scattering_check[name]:.3f}; "
          f"warm/cold lattice log-gain: {warm_factor[name]:.3f}")
show("Depth-coupling test, scattering/formula", depth_check)
show("Electronic response energy (gap)", gap, "eV", 1)
show("Fraction followed by electronic response", follow(gap))
for label, eps in (("optical", eps_optical), ("static", eps_static)):
    time, B = image[label]
    print(f"Image force, {label} permittivity {eps:.1f}: tau {time:.3f} fs, "
          f"B {B:.2f}, exponential factor {np.exp(exponent - B):.2f}")
show("Ratio of exponential factors, optical/static image",
     np.exp(image["static"][1] - image["optical"][1]), "", 2)
show("Two-band tau, same edge mass", tau_two_band, "fs")
show("Two-band exponent", two_band_exponent(phi), "", 2)
show("Two-band exponential factor",
     np.exp(exponent - two_band_exponent(phi)), "", 1)
show("Stiff-mode fraction with two-band tau", follow(stiff, tau_two_band))
show("Temperature", temperature, "K", 0)
show("Emitter thermal current factor, integral", thermal_ratio)
show("Emitter thermal current factor, formula", thermal_formula)
show("Rough breakdown field", breakdown * 10, "MV/cm", 0)
show("Field/breakdown field", field / breakdown, "", 2)
show("Film thickness", film, "nm", 1)
show("Voltage across film", film * field, "V", 2)
show("Energy gain after exit, no scattering",
     field * (film - exit_point), "eV", 2)
print("ALL CHECKS PASSED")
```

It prints:

```
Barrier height: 3.1 eV
Oxide field: 8.0 MV/cm
Tunnelling mass: 0.42 free-electron masses
Decay constant at entrance: 5.846 1/nm
Tunnelling distance: 3.875 nm
WKB exponent B: 30.20
Traversal time tau: 4.810 fs
tau from Airy transmission: 4.809 fs
tau from entrance sidebands: 4.786 fs
Rectangular test, time by formula: 6.206 fs
Rectangular test, time by sidebands: 6.316 fs
stiff oxide mode: energy 150 meV, period 27.6 fs, w tau 1.096
  fraction followed: 0.595; coupling growing with depth: 0.559
  scattering/formula: 1.008; warm/cold lattice log-gain: 1.016
middle oxide mode: energy 60 meV, period 68.9 fs, w tau 0.438
  fraction followed: 0.334; coupling growing with depth: 0.295
  scattering/formula: 1.008; warm/cold lattice log-gain: 1.305
soft high-k mode: energy 20 meV, period 206.8 fs, w tau 0.146
  fraction followed: 0.133; coupling growing with depth: 0.113
  scattering/formula: 1.006; warm/cold lattice log-gain: 2.897
Depth-coupling test, scattering/formula: 0.974
Electronic response energy (gap): 9.0 eV
Fraction followed by electronic response: 0.992
Image force, optical permittivity 2.1: tau 4.880 fs, B 27.60, exponential factor 13.47
Image force, static permittivity 3.9: tau 4.853 fs, B 28.70, exponential factor 4.51
Ratio of exponential factors, optical/static image: 2.99
Two-band tau, same edge mass: 3.894 fs
Two-band exponent: 26.86
Two-band exponential factor: 28.3
Stiff-mode fraction with two-band tau: 0.532
Temperature: 300 K
Emitter thermal current factor, integral: 1.288
Emitter thermal current factor, formula: 1.280
Rough breakdown field: 10 MV/cm
Field/breakdown field: 0.80
Film thickness: 6.0 nm
Voltage across film: 4.80 V
Energy gain after exit, no scattering: 1.70 eV
ALL CHECKS PASSED
```
